BURIED AND ADAPTIVE SEMICONDUCTOR–CATALYST JUNCTIONS

1. Statement

An illuminated n-type semiconductor carries an electronically conducting catalyst film that drives an oxidation in solution. The back contact is at potential U, the film at U_cat, and the reaction is at equilibrium at U₀. Anodic current density j is positive, and V_T = kT/e. In the steady state the film potential follows from

j = j_cat(U_cat). (1)

A dense film forms a buried junction, with

j = j_ph − j_n0 [exp((U_cat − U)/V_T) − 1]. (2)

An ion-permeable film forms an adaptive junction, with

j = j_ph − j_n0 [exp(−(U − U₀)/V_T) − exp(−(U_cat − U₀)/V_T)]. (3)

Here j_ph is the collected hole current density and j_n0 the electron exchange current density at the barrier φ_b0. The effective barrier of the adaptive junction is

φ_eff = φ_b0 + e(U_cat − U₀). (4)

Let η(j) = U_cat − U₀ be the catalyst overpotential at current density j, and let r = (j_ph − j)/j_n0. For 0 ≤ j < j_ph the electrode potentials are

buried: U − U₀ = η − V_T ln(1 + r), (5)
adaptive: U − U₀ = −V_T ln[r + exp(−η/V_T)]. (6)

The onset potential is defined as the value of U at a chosen j between zero and j_ph. At fixed j_ph, replacing a catalyst of overpotential η₁ by one of larger overpotential η₂ raises the buried onset by η₂ − η₁. It raises the adaptive onset by less than V_T/r. This weak dependence is limited by hole supply: an anodic current requires U_cat < U + V_m, where U + V_m is the potential of the hole quasi-Fermi level when no holes are extracted.

2. Premises

(a) Potentials refer to an electrode in the solution, and a Fermi level at potential U has the energy −eU. The back contact is ohmic, series resistance is zero, and the electron quasi-Fermi level is flat up to the semiconductor surface. The film has a single potential U_cat.

(b) The semiconductor exchanges charge with the film, and the film exchanges charge with the solution. Direct transfer between semiconductor and solution is set to zero. The function j_cat is continuous, strictly increasing and zero at U₀.

(c) Electrons and holes at the surface are nondegenerate. Each kind crosses to the film at a rate proportional to the excess of its surface concentration over the concentration in equilibrium with the film. The transfer velocities v_n and v_p are constant.

(d) Under a dense film the solution does not reach the junction, and the conduction-band edge at the surface, E_C,s, stays at the height φ_b0 above the film's Fermi level. In a permeable film, ions compensate the charge that the film takes up when U_cat changes. The edge E_C,s then stays fixed relative to the solution, at the height φ_b0 above the Fermi level that the film has at U_cat = U₀. The same φ_b0 is used for both films, so that they are compared at equal barrier in equilibrium.

(e) Light generates holes at a rate equivalent to the current density j_L, independent of U. The hole quasi-Fermi level, at potential U_p, is flat over the region of recombination up to the surface. The recombination current density is j_r0 [exp((U_p − U)/V_T) − 1].

3. Proof of the current equations

Step 1: the film potential. In the steady state the film stores no further charge. The net current from semiconductor to film therefore equals the current from film to solution, which is equation (1). Since j_cat is strictly increasing, a given j in its range fixes one U_cat and hence one η(j).

Step 2: electron transfer. With the electron quasi-Fermi level at −eU, the surface concentration is

n_s = N_C exp[−(E_C,s + eU)/kT].

Equilibrium with the film replaces U by U_cat:

n_cat = N_C exp[−(E_C,s + eU_cat)/kT].

By premise (c), the electron flow from semiconductor to film has the magnitude

j_n = e v_n (n_s − n_cat). (7)

Electrons moving into the film carry a cathodic current, while holes moving into it carry the anodic current j_ph. Hence j = j_ph − j_n.

Step 3: the buried junction. Premise (d) gives E_C,s = φ_b0 − eU_cat. Inserted in the two concentrations, this yields

n_s = N_C exp(−φ_b0/kT) exp((U_cat − U)/V_T),
n_cat = N_C exp(−φ_b0/kT).

With

j_n0 = e v_n N_C exp(−φ_b0/kT), (8)

equation (7) becomes j_n = j_n0 [exp((U_cat − U)/V_T) − 1]. Subtracting it from j_ph proves equation (2).

Step 4: the adaptive junction. Premise (d) now gives E_C,s = φ_b0 − eU₀. The concentrations are

n_s = N_C exp(−φ_b0/kT) exp(−(U − U₀)/V_T),
n_cat = N_C exp(−φ_b0/kT) exp(−(U_cat − U₀)/V_T).

Equations (7) and (8) then prove equation (3). Taking out the second exponential gives

j = j_ph − j_n0 exp(−(U_cat − U₀)/V_T) [exp((U_cat − U)/V_T) − 1]. (9)

This has the form of equation (2) with a reduced prefactor. By equation (8), that prefactor equals e v_n N_C exp(−φ_eff/kT) with φ_eff from equation (4). The barrier seen from the film thus grows by e times the overpotential.

4. Proof of the onset shifts

Step 5: solving for U. Equation (2) gives exp((U_cat − U)/V_T) = 1 + r. Taking the logarithm and writing U_cat = U₀ + η gives equation (5). Equation (3) gives exp(−(U − U₀)/V_T) = r + exp(−η/V_T), whose logarithm is equation (6).

At j = 0, equation (1) gives η = 0, and equations (5) and (6) coincide. The two junctions therefore have the same open-circuit potential at equal j_ph. They separate when current flows, by

U_buried − U_adaptive = V_T ln{[1 + r exp(η/V_T)]/(1 + r)}. (10)

This follows by subtracting (6) from (5) and is positive for η > 0 and r > 0.

Step 6: changing the catalyst. Let two catalysts have overpotentials 0 ≤ η₁ < η₂ at the same j. The term with r in equation (5) is common to both, so the buried onset moves by η₂ − η₁. For the adaptive junction, equation (6) gives

U₂ − U₁ = V_T ln{[r + exp(−η₁/V_T)]/[r + exp(−η₂/V_T)]}. (11)

The numerator exceeds the denominator, so the shift is positive. The numerator is at most r + 1 and the denominator is larger than r. Therefore

0 < U₂ − U₁ < V_T ln(1 + 1/r) < V_T/r. (12)

The last step uses ln(1 + x) < x for x > 0. The differential form follows from equation (6) at fixed j and j_ph:

∂U/∂η = 1/[1 + r exp(η/V_T)]. (13)

The corresponding derivative of equation (5) is 1. In the adaptive junction the photovoltage U_cat − U = V_T ln[1 + r exp(η/V_T)] grows with η and offsets most of any further increase in the overpotential when r exp(η/V_T) is large compared with 1.

5. Proof of the hole limit

Step 7: hole transfer. The valence-band edge lies at E_C,s − E_g, where E_g is the band gap. For the adaptive junction, premises (c) and (d) give the collected hole current density

j_p = j_p0 [exp((U_p − U₀)/V_T) − exp((U_cat − U₀)/V_T)], (14)

with j_p0 = e v_p N_V exp[−(E_g − φ_b0)/kT]. Holes thus flow into the film when U_p > U_cat. Generation minus recombination supplies the same current:

j_p = j_L − j_r0 [exp((U_p − U)/V_T) − 1]. (15)

Equation (14) gives exp((U_p − U₀)/V_T) = j_p/j_p0 + exp((U_cat − U₀)/V_T). Multiplying by exp(−(U − U₀)/V_T) and inserting the product in equation (15) leaves a linear equation for j_p, with the solution

j_p = {j_L − j_r0 [exp((U_cat − U)/V_T) − 1]}/D, (16)
D = 1 + (j_r0/j_p0) exp(−(U − U₀)/V_T).

Since D is positive, j_p is positive if and only if

U_cat − U < V_m, V_m = V_T ln(1 + j_L/j_r0). (17)

Setting j_p = 0 in equation (15) gives U_p = U + V_m, and equation (14) then gives U_cat = U_p. The limit is reached when the film potential meets the hole quasi-Fermi level.

Step 8: consequence for the onset. Suppose j > 0. If U_cat ≥ U, the electron term in equation (3) does not add to the anodic current, so j_p must be positive and (17) holds. If U_cat < U, (17) holds because V_m > 0. In both cases

U − U₀ > η − V_m. (18)

This lower bound rises by the full increase of η. The adaptive onset can therefore remain nearly constant while its value from equation (6) lies above the bound, and must follow η once the bound overtakes that value.

Step 9: approach to the limit. From equation (16), the lost fraction of the generated holes is

1 − j_p/j_L = {(j_r0/j_p0) exp(−(U − U₀)/V_T) + (j_r0/j_L)[exp((U_cat − U)/V_T) − 1]}/D. (19)

The second term in the braces contains the catalyst potential. By (17) it equals [exp((U_cat − U)/V_T) − 1]/[exp(V_m/V_T) − 1]. For 0 ≤ U_cat − U ≤ V_m this is at most exp[−(V_m − U_cat + U)/V_T]. The influence of U_cat on hole collection at fixed U is thus exponentially small in the distance to the limit. With j_ph = j_p, the difference j_ph − j equals j_L times the excess of 1 − j/j_L over the whole lost fraction. Where the lost fraction is small compared with 1 − j/j_L, j_ph may therefore be replaced by j_L in r.

Step 10: the buried junction with recombination. The valence-band edge now moves with the film, and the hole transfer law is j_p = j_p0 [exp((U_p − U_cat)/V_T) − 1]. Let w = (U_cat − U)/V_T. Elimination of U_p with equation (15) gives

j_p = {j_L − j_r0 [exp(w) − 1]}/[1 + (j_r0/j_p0) exp(w)]. (20)

Both j_p and −j_n0 [exp(w) − 1] decrease strictly with w. Each j therefore belongs to one value of U_cat − U, whatever the catalyst. The shift by η₂ − η₁ holds with this recombination included.

6. Illustration: dense IrO₂ film on n-TiO₂

The dense film is modelled by equation (2). A permeable film with the same assumed parameters serves for comparison. The temperature is 300 K, so V_T = 25.9 mV. The generated current density is 1 mA/cm², and the onset is read at j = 0.5 mA/cm².

The band gap of rutile TiO₂ is taken as 3.05 eV, the compiled electrical-transport value (listed by Jiangang He 2017). The assumed barrier is φ_b0 = 1.2 eV. The assumed effective densities of states are N_C = N_V = 10²⁰ cm⁻³, and the assumed transfer velocities are v_n = v_p = 10⁶ cm/s. The recombination prefactor is modelled as j_r0 = j₀₀ exp(−E_g/kT) with an assumed j₀₀ = 10¹⁰ A/cm².

The catalyst law is assumed to be j_cat = 2 j_c sinh[(U_cat − U₀)/(2V_T)], which gives

η = 2V_T arsinh[j/(2j_c)]. (21)

Film A has an assumed j_c = 10⁻³ mA/cm², and film B an assumed j_c = 10⁻⁶ mA/cm².

Equation (8) gives j_n0 = 1.11 × 10⁻¹³ A/cm². With j_ph = j_L, r = 4.50 × 10⁹. Equations (21), (5), (6) and (4) then give:

Film A
Overpotential η: 0.321 V
Buried onset U − U₀: −0.253 V
Adaptive onset U − U₀: −0.575 V
Effective barrier of the adaptive junction: 1.52 eV

Film B
Overpotential η: 0.678 V
Buried onset U − U₀: 0.104 V
Adaptive onset U − U₀: −0.575 V
Effective barrier of the adaptive junction: 1.88 eV

The less active film raises the buried onset by 0.357 V. At fixed j_ph, inequality (12) limits the adaptive shift to less than 5.74 × 10⁻¹² V.

The replacement of j_ph by j_L is checked with equation (19). For film B on the adaptive junction the lost fraction is 1.95 × 10⁻⁸, which is small compared with 1 − j/j_L = 0.50. The hole quasi-Fermi level lies at U_p − U₀ = 1.24 V, above the film potential. Equation (17) gives V_m = 2.28 V. At the adaptive onset of film B, hole collection would cease if U_cat − U₀ reached 1.70 V.

The premises on carrier statistics and depletion are also met. The hole quasi-Fermi level lies 0.607 eV above the valence-band edge at the surface. With an assumed donor density of 10¹⁸ cm⁻³, fully ionised, the bulk Fermi level lies kT ln(N_C/N_D) below the conduction band, and the remaining upward band bending is 0.506 eV.

For the modelled dense IrO₂ film on n-TiO₂, the onset is therefore U − U₀ = −0.253 V with catalyst A. The permeable film of equal activity reaches the same current density at a potential lower by 0.321 V, which equals the overpotential of catalyst A to the figures shown.